Zero-order loss from frozen resist lines: what happens when one condition changes

In a double exposure with a freeze step, the lines printed in the first resist are made insoluble and a second resist is coated over them. The second exposure then passes through a layer in which two materials alternate. This page derives the fraction of the light that this layer diffracts out of the incident direction, which is the zero order, and then predicts how that fraction responds to seven changes.

THE MODEL

The frozen lines run along y and repeat along x with pitch p. They have a rectangular cross-section of height h and cover a fraction f of the area. Their refractive index is n₁, that of the second resist is n₂, and the mismatch is Δn = n₁ − n₂. The symbol λ means the vacuum wavelength. All results hold under three premises.

1. Both indices are real, so nothing is absorbed. The second resist fills the gaps, covers the lines and has a flat top.

2. The light is a monochromatic scalar plane wave, at normal incidence unless a tilt is stated. A path z in a medium of index n multiplies its amplitude by exp(2πi nz/λ). It crosses the layer once, and reflections are left out.

3. The layer is a thin screen. We take the limit of a pitch large compared with both λ/n₂ and √(λh/n₂): light does not spread sideways within the height h, and each diffraction order carries a power equal to the squared modulus of its amplitude.

The baseline is a model of methacrylate lines with h = 100 nm, exposed at λ = 193 nm. We assume Δn = 0.03, f = 0.25 and n₂ = 1.70. The numbers below belong to this model.

THE QUESTION

Start from the baseline each time and hold everything else fixed. Does the zero-order loss rise or fall, and by what factor, in each of these cases?

A. The mismatch doubles to 0.06.
B. The mismatch grows tenfold to 0.3.
C. The mismatch changes sign.
D. The lines are lowered to 80 nm.
E. The lines are widened to f = 0.5.
F. The wavelength becomes 248 nm, with Δn unchanged.
G. The beam is tilted along the lines, to an angle θ = 30° from the normal inside the second resist.

THE LOSS FORMULA

Light that crosses a line gains the phase φ = 2πΔn h/λ relative to light that crosses a gap. We write δ = φ/2 = πΔn h/λ. With the common phase removed, the transmission t(x) equals exp(iφ) on a line and 1 in a gap.

The amplitude cₘ of order m is the average of t(x) exp(−2πi mx/p) over one period. With a line centred on x = 0,

c₀ = 1 − f + f exp(iφ),
cₘ = [exp(iφ) − 1] sin(πmf)/(πm) for m ≠ 0.

The zero-order transmission is T₀ = |c₀|² = 1 − 2f(1 − f)(1 − cos φ). Since 1 − cos φ = 2 sin²δ,

T₀ = 1 − 4f(1 − f) sin²(πΔn h/λ).   (1)

Because |t| = 1 everywhere, Parseval's theorem makes the powers of all orders add up to 1. What the zero order loses therefore appears in the other orders, and the scattered fraction is

S = 1 − T₀ = 4f(1 − f) sin²δ.   (2)

At the baseline δ = 0.0488 rad, so S = 0.179 % and T₀ = 99.82 %.

TOOLS FOR REASONING

Equation (2) is the product of a geometric factor 4f(1 − f) and a phase factor sin²δ. The first peaks at f = 1/2. The second rises with |δ| up to |δ| = π/2, and all seven cases stay below that value. For small |δ|, replacing sin δ by δ gives the square law

S ≈ 4π² f(1 − f) (Δn h/λ)².   (3)

The ratio of (2) to (3) is (sin δ/δ)² = 1 − δ²/3 + …, which falls steadily as |δ| goes from 0 to π/2. If we estimate the factor S(new)/S(baseline) from (3), the factor from (2) will therefore lie below the estimate when |δ| has grown, and above it when |δ| has shrunk.

For small changes, take logarithmic derivatives of (2):

∂ln S/∂ln|Δn| = ∂ln S/∂ln h = −∂ln S/∂ln λ = 2δ cot δ,
∂ln S/∂ln f = (1 − 2f)/(1 − f).

At the baseline these equal 1.998 and 0.667. A small relative change in height or mismatch thus moves S about three times as much as the same relative change in line width at fixed pitch.

PREDICTIONS BY REASONING

A. Doubling Δn doubles δ. The loss rises by a factor a little below 4.

B. The square law gives a rise by a factor of 100. Now δ = 0.488 rad, so the term δ²/3 should take about 8 % off that estimate.

C. Reversing Δn changes the sign of φ and replaces c₀ by its complex conjugate. The modulus is the same, so the loss does not change.

D. Lower lines give a smaller phase step. The loss falls by the square of the height ratio, a factor of 0.640, and the calculated factor should lie slightly above this.

E. The phase factor stays fixed while f(1 − f) goes from 3/16 to its maximum of 1/4. The loss rises by a factor of 4/3. Further widening would lower it again, because (2) is unchanged when f and 1 − f are exchanged.

F. The same optical path difference Δn h is a smaller part of a longer wave. The loss falls by the inverse square of the wavelength ratio, a factor of 0.606, and again the calculated factor should lie slightly above this.

G. A ray tilted along y stays within its own line or gap, so t(x) keeps its form and the phase step has to be recomputed. By Snell's law the wavenumber along y, (2π/λ)s with s = n₂ sin θ, is the same in both materials. The vertical wavenumber in index n is then (2π/λ)√(n² − s²), and (2) holds with Δn replaced by

Δn(eff) = √(n₁² − s²) − √(n₂² − s²).   (4)

To first order in Δn this is Δn/cos θ. The loss should rise by about 1/cos²θ, which is 4/3 at the chosen angle.

PREDICTIONS BY CALCULATION

Each line gives S from (2), its ratio to the baseline value, and the estimate made above from the square law.

A. Double mismatch: S = 0.713 %, ratio 3.990, estimate 4.
B. Tenfold mismatch: S = 16.5 %, ratio 92.4, estimate 100.
C. Reversed mismatch: S = 0.179 %, ratio 1, estimate 1.
D. Lower lines: S = 0.114 %, ratio 0.6402, estimate 0.6400.
E. Wider lines: S = 0.238 %, ratio 1.333, estimate 4/3.
F. Longer wavelength: S = 0.108 %, ratio 0.6058, estimate 0.6056.
G. Tilted beam: S = 0.237 %, ratio 1.325, estimate 4/3.

Every sign agrees with the reasoning, and apart from B every estimate is within 1 % of the calculated ratio. In B the ratio falls 7.6 % short of the square law, close to what the δ²/3 term predicted. In G, equation (4) gives Δn(eff) = 0.03454, slightly below the first-order value 0.03464; this and the growth of δ both put the ratio below 4/3.

TURNING THE QUESTION ROUND

Suppose the loss at normal incidence may not exceed a budget S(max) smaller than 4f(1 − f). Solving (2) on the branch |δ| < π/2 gives

|Δn| h ≤ (λ/π) arcsin √[S(max)/(4f(1 − f))].   (5)

For a budget of 1 % at the baseline wavelength and area fraction, the optical path difference |Δn| h may reach 7.11 nm. Lines 100 nm high then tolerate a mismatch of either sign up to 0.0711, which is 2.4 times the baseline value. Since (5) limits the product of mismatch and height, halving the height doubles the mismatch allowed.